# Matching beta-cristobalite to Si(100) after a 45-degree rotation: test program

```python
"""Coherent match of beta-cristobalite (001) to Si(100) after a 45-degree turn.

Result under test: in-plane oxide strain e = sqrt(2)*a_si/a_ox - 1, about +7 %.
a_si, a_ox : cubic lattice constants of silicon and of the free oxide (angstrom)
N, M       : silicon and oxide primitive surface cells in a common square cell
c          : oxide lattice constant normal to the interface (angstrom)
bond       : Si-O bond length (angstrom)
The deformation is found from generated atomic positions, not from the formula.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import polar
from scipy.optimize import minimize_scalar

a_si = const.value("lattice parameter of silicon") * 1e10
a_ox = 7.16
bond = 1.61                      # rough typical Si-O length
young, poisson = 70.0, 0.17      # rough silica glass values, GPa and pure number
alpha_si, heating = 4e-6, 1000.0  # rough mean expansion (1/K), rise (K)
molar_mass = 60.08               # SiO2, g/mol


def diamond_sites(a, c, n):
    """Diamond-type sites of a cell a x a x c, for cell indices -n..n."""
    fcc = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    basis = np.vstack([fcc, fcc + 0.25])
    r = np.arange(-n, n + 1)
    cells = np.array(np.meshgrid(r, r, r)).reshape(3, -1).T
    sites = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
    return sites * np.array([a, a, c])


def top_layer(a, n):
    sites = diamond_sites(a, a, n)
    return sites[np.abs(sites[:, 2]) < 1e-9][:, :2]


def neighbours(a, c):
    """Vectors from the origin site to its four bonded neighbours."""
    sites = diamond_sites(a, c, 1)
    length = np.linalg.norm(sites, axis=1)
    return sites[np.argsort(length)[1:5]]


def bond_angles(vectors):
    unit = vectors / np.linalg.norm(vectors, axis=1)[:, None]
    cosines = (unit @ unit.T)[np.triu_indices(4, 1)]
    return np.degrees(np.arccos(cosines))


# Strain from the derived formula
strain = np.sqrt(2) * a_si / a_ox - 1
strain_unrotated = a_si / a_ox - 1
a_par = np.sqrt(2) * a_si

# Deformation from atomic positions: turn the cube edges, find silicon partners
si_net, ox_net = top_layer(a_si, 6), top_layer(a_ox, 6)
turn = np.array([[1, -1], [1, 1]]) / np.sqrt(2)
edges = a_ox * np.eye(2)
partners = np.array([si_net[np.argmin(np.linalg.norm(si_net - turn @ v, axis=1))]
                     for v in edges.T]).T
deformation = partners @ np.linalg.inv(edges)
rotation, stretch = polar(deformation)
angle = np.degrees(np.arctan2(rotation[1, 0], rotation[0, 0]))
assert abs(angle - 45) < 1e-8
assert np.allclose(stretch, (1 + strain) * np.eye(2), atol=1e-10)
assert 0.065 < strain < 0.075
mapped = ox_net @ deformation.T
inner = mapped[np.linalg.norm(mapped, axis=1) < 25]
gaps = np.linalg.norm(inner[:, None] - si_net[None], axis=2).min(axis=1)
assert len(inner) > 40 and gaps.max() < 1e-8
area_gain = np.linalg.det(deformation) - 1
assert abs(area_gain - ((1 + strain)**2 - 1)) < 1e-10

# Surface net sides measured from the generated layers
def shortest(net):
    lengths = np.linalg.norm(net, axis=1)
    return lengths[lengths > 1e-6].min()


side_si, side_ox = shortest(si_net), shortest(ox_net)
assert abs(side_si - a_si / np.sqrt(2)) < 1e-9
assert abs(side_ox - a_ox / np.sqrt(2)) < 1e-9

# All square common cells up to N = 60, from measured lengths and directions
v_si = si_net[np.linalg.norm(si_net, axis=1) > 1e-6]
v_ox = ox_net[np.linalg.norm(ox_net, axis=1) > 1e-6]
len_si, len_ox = np.linalg.norm(v_si, axis=1), np.linalg.norm(v_ox, axis=1)
dir_si = np.degrees(np.arctan2(v_si[:, 1], v_si[:, 0]))
dir_ox = np.degrees(np.arctan2(v_ox[:, 1], v_ox[:, 0]))
cell_strain = len_si[:, None] / len_ox[None, :] - 1
N = np.rint((len_si / side_si)**2).astype(int)[:, None] + 0 * cell_strain
M = np.rint((len_ox / side_ox)**2).astype(int)[None, :] + 0 * cell_strain
turned = np.mod(dir_si[:, None] - dir_ox[None, :], 90)
turned = np.minimum(turned, 90 - turned)
assert np.allclose(cell_strain, a_si / a_ox * np.sqrt(N / M) - 1, atol=1e-9)
records, best = [], np.inf
for n_cells in range(1, 17):
    masked = np.where(N == n_cells, np.abs(cell_strain), np.inf)
    k = np.unravel_index(np.argmin(masked), masked.shape)
    if masked[k] < best - 1e-9:
        best = masked[k]
        records.append((n_cells, int(M[k]), cell_strain[k], turned[k]))
assert records[1][:2] == (2, 1) and abs(records[1][2] - strain) < 1e-9
assert abs(records[1][3] - 45) < 1e-6
assert records[2][0] == 8        # no smaller square cell beats the 45-degree one
better45 = ((np.abs(turned - 45) < 1e-6) & (N <= 60)
            & (np.abs(cell_strain) < strain - 1e-9))
assert better45.any()
next_n = int(N[better45].min())
pick = better45 & (N == next_n)
next_strain = cell_strain[pick][np.argmin(np.abs(cell_strain[pick]))]
assert next_n > 40

# Spacing of extra rows if the oxide stays unstretched, checked by counting rows
row_spacing = side_ox * a_si / (a_si - side_ox)
long_length = 1e6
extra_rows = np.floor(long_length / side_ox) - np.floor(long_length / a_si)
assert abs(long_length / extra_rows / row_spacing - 1) < 1e-3

# Bond geometry of the oxide, free and stretched
free, pulled = neighbours(a_ox, a_ox), neighbours(a_par, a_ox)
d_free, d_pulled = (np.linalg.norm(v, axis=1).mean() for v in (free, pulled))
assert abs(d_free - np.sqrt(3) * a_ox / 4) < 1e-9
assert abs(d_pulled - np.sqrt(2 * a_par**2 + a_ox**2) / 4) < 1e-9
bridge_free = np.degrees(2 * np.arcsin(d_free / (2 * bond)))
height = np.sqrt(bond**2 - d_free**2 / 4)
arm1, arm2 = np.array([-d_free / 2, -height]), np.array([d_free / 2, -height])
assert abs(np.degrees(np.arccos(arm1 @ arm2 / bond**2)) - bridge_free) < 1e-8
c_straight = np.sqrt(64 * bond**2 - 2 * a_par**2)
straight = neighbours(a_par, c_straight)
assert np.allclose(np.linalg.norm(straight, axis=1), 2 * bond, atol=1e-9)
assert d_free < 2 * bond < d_pulled and c_straight < a_ox
angles = bond_angles(straight)


def density(a, c):
    return 8 * molar_mass / const.N_A / (a * a * c * 1e-24)


# Broken bonds in the 45-degree cell with N = 2, M = 1, counted atom by atom
def atoms_in_cell(net):
    shifted = net + 0.1
    return int(np.sum(np.all((shifted >= 0) & (shifted < a_si), axis=1)))


si_atoms, ox_atoms = atoms_in_cell(si_net), atoms_in_cell(mapped)
si_broken = si_atoms * int(np.sum(neighbours(a_si, a_si)[:, 2] > 0))
ox_broken = ox_atoms * int(np.sum(pulled[:, 2] < 0))
assert (si_atoms, ox_atoms, si_broken, ox_broken) == (2, 1, 4, 2)
unmatched = (si_broken - ox_broken) / (a_si * 1e-8)**2

# Rough elastic estimate with isotropic glass constants; cristobalite, which can
# tilt and distort its tetrahedra, may have a quite different normal strain.
# The formulas are checked by minimizing the energy over normal strain.
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))


def relaxed(e):
    energy = lambda z: lame / 2 * (2 * e + z)**2 + shear * (2 * e**2 + z**2)
    return minimize_scalar(energy, bracket=(-0.1, 0.1), tol=1e-10)


biaxial = young / (1 - poisson)
stress, energy_density = biaxial * strain, biaxial * strain**2
normal_strain = -2 * poisson / (1 - poisson) * strain
result = relaxed(strain)
assert abs(result.x - normal_strain) < 1e-6
assert abs(result.fun / energy_density - 1) < 1e-8
step = 1e-4
slope = (relaxed(strain + step).fun - relaxed(strain - step).fun) / (2 * step)
assert abs(slope / 2 / stress - 1) < 1e-5
energy_unit = energy_density * 1e9 * a_ox**3 / 8 * 1e-30 / const.e

hot_strain = np.sqrt(2) * a_si * (1 + alpha_si * heating) / a_ox - 1
ratio_strain = 1.01 * (1 + strain) - 1

print(f"silicon lattice constant: {a_si:.4f} angstrom")
print(f"free oxide lattice constant: {a_ox:.2f} angstrom")
print(f"silicon surface net side: {side_si:.4f} angstrom")
print(f"oxide surface net side: {side_ox:.4f} angstrom")
print(f"silicon face diagonal: {a_par:.4f} angstrom")
print(f"unrotated one-to-one strain: {100*strain_unrotated:.2f} %")
print(f"rotation found from atoms: {angle:.2f} degrees")
print(f"rotated oxide strain: {100*strain:.2f} %")
print(f"same misfit over silicon length: {100*(1-a_ox/a_par):.2f} %")
print(f"edge extension: {a_par-a_ox:.4f} angstrom")
print(f"area increase: {100*area_gain:.2f} %")
print("record square cells (N, M, side in angstrom, strain, turn):")
for n_cells, m_cells, e, t in records:
    print(f"  {n_cells:2d} {m_cells:2d} {side_si*np.sqrt(n_cells):7.3f} A"
          f" {100*e:+7.2f} % {t:6.2f} deg")
print(f"next better cell at 45 degrees: N = {next_n}")
print(f"  its side: {side_si*np.sqrt(next_n)/10:.3f} nm")
print(f"  its strain: {100*next_strain:.2f} %")
print(f"extra-row spacing, unstretched: {row_spacing/10:.2f} nm")
print(f"Si-O length used (rough): {bond:.2f} angstrom")
print(f"Si-Si distance, free oxide: {d_free:.4f} angstrom")
print(f"Si-Si distance, stretched, c fixed: {d_pulled:.4f} angstrom")
print(f"straight-bridge Si-Si limit: {2*bond:.4f} angstrom")
print(f"half Si-Si, free: {d_free/2:.4f} angstrom")
print(f"half Si-Si, stretched, c fixed: {d_pulled/2:.4f} angstrom")
print(f"free Si-O-Si angle: {bridge_free:.1f} degrees")
print(f"c for straight bridges: {c_straight:.4f} angstrom")
print(f"change of c for this: {100*(c_straight/a_ox-1):.2f} %")
print(f"O-Si-O angles then: {angles.min():.1f}, {angles.max():.1f} degrees")
print(f"density, free oxide: {density(a_ox, a_ox):.3f} g/cm3")
print(f"density, stretched, c fixed: {density(a_par, a_ox):.3f} g/cm3")
print(f"density, straight bridges: {density(a_par, c_straight):.3f} g/cm3")
print(f"surface atoms per small cell, Si / oxide: {si_atoms} / {ox_atoms}")
print(f"broken bonds per small cell: {si_broken} / {ox_broken}")
print(f"unmatched silicon bonds: {unmatched:.2e} per cm2")
print(f"rough Young modulus, Poisson ratio: {young:.0f} GPa, {poisson:.2f}")
print(f"rough biaxial stress: {stress:.1f} GPa")
print(f"rough elastic normal strain: {100*normal_strain:.1f} %")
print(f"rough elastic energy: {energy_unit:.2f} eV per SiO2")
print(f"rough Si expansion: {alpha_si:.0e} per K over {heating:.0f} K")
print(f"strain with hot silicon: {100*hot_strain:.2f} %")
print(f"strain if lattice ratio is 1 % larger: {100*ratio_strain:.2f} %")
print("OK")
```

Printed output:

```
silicon lattice constant: 5.4310 angstrom
free oxide lattice constant: 7.16 angstrom
silicon surface net side: 3.8403 angstrom
oxide surface net side: 5.0629 angstrom
silicon face diagonal: 7.6806 angstrom
unrotated one-to-one strain: -24.15 %
rotation found from atoms: 45.00 degrees
rotated oxide strain: 7.27 %
same misfit over silicon length: 6.78 %
edge extension: 0.5206 angstrom
area increase: 15.07 %
record square cells (N, M, side in angstrom, strain, turn):
   1  1   3.840 A  -24.15 %   0.00 deg
   2  1   5.431 A   +7.27 %  45.00 deg
   8  5  10.862 A   -4.05 %  18.43 deg
   9  5  11.521 A   +1.77 %  26.57 deg
  16  9  15.361 A   +1.14 %   0.00 deg
next better cell at 45 degrees: N = 49
  its side: 2.688 nm
  its strain: -6.14 %
extra-row spacing, unstretched: 7.47 nm
Si-O length used (rough): 1.61 angstrom
Si-Si distance, free oxide: 3.1004 angstrom
Si-Si distance, stretched, c fixed: 3.2524 angstrom
straight-bridge Si-Si limit: 3.2200 angstrom
half Si-Si, free: 1.5502 angstrom
half Si-Si, stretched, c fixed: 1.6262 angstrom
free Si-O-Si angle: 148.7 degrees
c for straight bridges: 6.9217 angstrom
change of c for this: -3.33 %
O-Si-O angles then: 106.8, 115.0 degrees
density, free oxide: 2.174 g/cm3
density, stretched, c fixed: 1.890 g/cm3
density, straight bridges: 1.955 g/cm3
surface atoms per small cell, Si / oxide: 2 / 1
broken bonds per small cell: 4 / 2
unmatched silicon bonds: 6.78e+14 per cm2
rough Young modulus, Poisson ratio: 70 GPa, 0.17
rough biaxial stress: 6.1 GPa
rough elastic normal strain: -3.0 %
rough elastic energy: 0.13 eV per SiO2
rough Si expansion: 4e-06 per K over 1000 K
strain with hot silicon: 7.70 %
strain if lattice ratio is 1 % larger: 8.34 %
OK
```
